# Oxide stability regions as convex polytopes with vertices from linear programming: a numerical check

```python
# Result under test: the chemical potentials x at which a host oxide is stable,
#   S = { x : h.x = g_h and a_p.x <= g_p for every competing phase p },
# form a convex polytope. It is non-empty exactly when g_h does not exceed the
# lowest decomposition energy g_dec, and linear programs find its vertices.
# h, a_p : atoms of each element per formula unit of the host, of phase p
# g_h, g_p : formation free energies per formula unit (eV); elements have zero
# x : chemical potentials relative to the elemental references (eV)
# The model oxide is ABO3, with element order A, B, O.
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import linprog
from scipy.spatial import ConvexHull

TOL = 1e-7


def maximize(c, h, g_h, comp, g):
    """Linear program: maximize c.x over the stability region."""
    return linprog(-np.asarray(c, float), A_ub=comp, b_ub=g, A_eq=[h],
                   b_eq=[g_h], bounds=(None, None), method="highs-ds")


def unique_points(points):
    kept = []
    for p in points:
        if all(np.max(np.abs(p - q)) > TOL for q in kept):
            kept.append(p)
    return np.array(kept)


def same_points(first, second):
    if len(first) != len(second):
        return False
    dist = np.max(np.abs(first[:, None, :] - second[None, :, :]), axis=2)
    return dist.min(axis=0).max() < 1e-6 and dist.min(axis=1).max() < 1e-6


def enumerate_vertices(h, g_h, comp, g):
    """Solve every set of N-1 coexistence conditions; keep allowed points."""
    found = []
    for rows in combinations(range(len(g)), len(h) - 1):
        matrix = np.vstack([h, comp[list(rows)]])
        if abs(np.linalg.det(matrix)) > 1e-9:
            x = np.linalg.solve(matrix, np.append(g_h, g[list(rows)]))
            if np.all(comp @ x <= g + TOL):
                found.append(x)
    return unique_points(found)


def lowest_decomposition(h, comp, g):
    """Try every balanced reaction of the host into N competing phases."""
    best, reaction = np.inf, None
    for rows in combinations(range(len(g)), len(h)):
        matrix = comp[list(rows)].T
        if abs(np.linalg.det(matrix)) > 1e-9:
            y = np.linalg.solve(matrix, h)
            if np.all(y >= -1e-10) and y @ g[list(rows)] < best - 1e-10:
                best = y @ g[list(rows)]
                reaction = [(k, w) for k, w in zip(rows, y) if w > 1e-9]
    return best, reaction


def hull_potentials(h, g_h, comp, g):
    """Tangent planes of the lower energy hull that touch the host."""
    formulas = np.vstack([comp, h])
    atoms = formulas.sum(axis=1)
    fractions = formulas / atoms[:, None]
    energy = np.append(g, g_h) / atoms
    hull = ConvexHull(np.column_stack([fractions[:, :-1], energy]))
    host, planes, neighbours = len(g), [], set()
    for corners, eq in zip(hull.simplices, hull.equations):
        if host in corners and eq[-2] < -1e-9:
            last = -eq[-1] / eq[-2]
            planes.append(np.append(last - eq[:-2] / eq[-2], last))
            neighbours |= set(int(k) for k in corners) - {host}
    return unique_points(planes), neighbours


# ---------------- model data ----------------
host = np.array([1.0, 1.0, 3.0])
g_host = -17.2
phases = {
    "A": ((1, 0, 0), 0.0), "B": ((0, 1, 0), 0.0), "O2": ((0, 0, 1), 0.0),
    "AO": ((1, 0, 1), -6.0), "AO2": ((1, 0, 2), -6.5),
    "BO": ((0, 1, 1), -5.3), "B2O3": ((0, 2, 3), -15.5),
    "BO2": ((0, 1, 2), -10.0), "A2BO4": ((2, 1, 4), -23.5),
    "AB2O5": ((1, 2, 5), -26.7), "AB": ((1, 1, 0), -0.4)}
names = list(phases)
comp = np.array([phases[n][0] for n in names], float)
g = np.array([phases[n][1] for n in names])

# ---------------- vertices found by linear programs only ----------------
lp_calls = 0


def support(direction):
    global lp_calls
    lp_calls += 1
    result = maximize([direction[0], 0.0, direction[1]], host, g_host, comp, g)
    assert result.success
    return result.x


def expand(p, q):
    """Vertices from p up to, but not including, q, counterclockwise."""
    normal = np.array([q[2] - p[2], -(q[0] - p[0])])
    v = support(normal)
    if normal @ (v - p)[[0, 2]] < TOL:
        return [p]
    return expand(p, v) + expand(v, q)


left, right = support((-1.0, 0.0)), support((1.0, 0.0))
vertices = np.array(expand(left, right) + expand(right, left))
from_hull, hull_neighbours = hull_potentials(host, g_host, comp, g)
assert same_points(vertices, enumerate_vertices(host, g_host, comp, g))
assert same_points(vertices, from_hull)
assert lp_calls == 2 * len(vertices)

tight_sets = []
for v in vertices:
    tight = np.where(np.abs(comp @ v - g) < 1e-6)[0]
    tight_sets.append(tight)
    assert np.linalg.matrix_rank(np.vstack([host, comp[tight]])) == 3
    best = maximize(comp[tight].sum(axis=0), host, g_host, comp, g)
    assert np.allclose(best.x, v, atol=1e-6)

# ---------------- area: polygon against point-by-point definition ---------
xa, xo = vertices[:, 0], vertices[:, 2]
area = 0.5 * np.sum(xa * np.roll(xo, -1) - np.roll(xa, -1) * xo)
n_a, n_o = 1403, 1297
grid_a = -7.5 + 7.0 * (np.arange(n_a) + 0.5) / n_a
grid_o = -6.0 + 6.5 * (np.arange(n_o) + 0.5) / n_o
GA, GO = np.meshgrid(grid_a, grid_o, indexing="ij")
GB = g_host - GA - 3 * GO
allowed = np.ones(GA.shape, bool)
for a_p, g_p in zip(comp, g):
    allowed &= a_p[0] * GA + a_p[1] * GB + a_p[2] * GO <= g_p
grid_area = allowed.sum() * (7.0 / n_a) * (6.5 / n_o)
assert abs(area - grid_area) < 0.02  # error of the finite grid at the edges

# ---------------- which phases bound the region ----------------
excess = []
for k in range(len(g)):
    others = np.arange(len(g)) != k
    result = maximize(comp[k], host, g_host, comp[others], g[others])
    assert result.success
    excess.append(-result.fun - g[k])
excess = np.array(excess)
bounding = set(int(k) for k in np.where(excess > TOL)[0])
assert bounding == hull_neighbours
# AB2O5 lies above the hull; AO lies on it but has no tie line to the host.
ab2o5, ao = names.index("AB2O5"), names.index("AO")
above_hull = g[ab2o5] - (g_host + g[names.index("BO2")])
assert above_hull > 0 and ab2o5 not in bounding
all_without_ao = np.arange(len(g)) != ao
dec_ao, _ = lowest_decomposition(
    comp[ao], np.vstack([comp[all_without_ao], host]),
    np.append(g[all_without_ao], g_host))
assert g[ao] < dec_ao and ao not in bounding

# ---------------- stability condition ----------------
g_dec, reaction = lowest_decomposition(host, comp, g)
margin = g_dec - g_host
for m in (0.0, 0.2, margin):
    high = maximize([1, 0, 1], host, g_dec - m, comp, g)
    low = maximize([-1, 0, -1], host, g_dec - m, comp, g)
    assert high.success and low.success
    assert abs(-high.fun - low.fun - 2 * m) < 1e-6
rng = np.random.default_rng(7)
n_ternary = 30
for _ in range(n_ternary):
    trial = g.copy()
    trial[3:] *= rng.uniform(0.7, 1.3, len(g) - 3)
    dec, _ = lowest_decomposition(host, comp, trial)
    top = linprog(-host, A_ub=comp, b_ub=trial, bounds=(None, None))
    assert top.success and abs(-top.fun - dec) < 1e-6
    assert maximize([0, 0, 0], host, dec - 0.01, comp, trial).success
    assert not maximize([0, 0, 0], host, dec + 0.01, comp, trial).success

# ---------------- four elements ----------------
host4 = np.array([1.0, 1.0, 1.0, 4.0])
comp4 = np.vstack([np.eye(4), [
    [1, 0, 0, 1], [0, 2, 0, 3], [0, 0, 1, 2], [1, 0, 1, 3],
    [1, 2, 0, 4], [0, 2, 1, 5], [1, 1, 0, 0], [0, 1, 1, 0]]])
n_quaternary = 10
for _ in range(n_quaternary):
    g4 = -comp4[:, 3] * rng.uniform(3.0, 4.0, len(comp4))
    g4[:4] = 0.0
    g4[-2:] = -rng.uniform(0.1, 0.5, 2)
    g_host4 = lowest_decomposition(host4, comp4, g4)[0] - 0.4
    v4 = enumerate_vertices(host4, g_host4, comp4, g4)
    assert same_points(v4, hull_potentials(host4, g_host4, comp4, g4)[0])
    for v in v4:
        tight = np.abs(comp4 @ v - g4) < 1e-6
        assert tight.sum() >= 3
        best = maximize(comp4[tight].sum(axis=0), host4, g_host4, comp4, g4)
        assert np.allclose(best.x, v, atol=1e-6)

# ---------------- role of the oxygen cap ----------------
no_cap = np.array([n != "O2" for n in names])
cap_free = maximize([0, 0, 1], host, g_host, comp[no_cap], g[no_cap])
assert cap_free.success
max_xo_no_cap = -cap_free.fun
no_peroxide = np.array([n != "AO2" for n in names])
for cap in (10.0, 100.0):
    shifted = g.copy()
    shifted[names.index("O2")] = cap
    result = maximize([0, 0, 1], host, g_host,
                      comp[no_peroxide], shifted[no_peroxide])
    assert result.success and abs(-result.fun - cap) < 1e-6

# ---------------- oxygen pressure ----------------
temperature = 1200.0
kT = constants.k * temperature / constants.e


def log10_pressure(x_oxygen):
    return 2 * x_oxygen / (kT * np.log(10))


work = 0.5 * quad(lambda p: kT / p, 1.0, 0.01)[0]
assert abs(log10_pressure(work) + 2) < 1e-8

# ---------------- defects at fixed Fermi level ----------------
lows, highs = vertices.min(axis=0), vertices.max(axis=0)
defects = {"V_O": (7.0, np.array([0.0, 0.0, 1.0])),
           "V_A+V_O pair": (10.0, np.array([1.0, 0.0, 1.0]))}
defect_ranges = {}
for label, (e0, removed) in defects.items():
    low = e0 - maximize(-removed, host, g_host, comp, g).fun * -1
    high = e0 - maximize(removed, host, g_host, comp, g).fun
    sampled = (e0 + removed[0] * GA + removed[1] * GB + removed[2] * GO)[allowed]
    assert low - TOL <= sampled.min() < low + 0.05
    assert high - 0.05 < sampled.max() <= high + TOL
    defect_ranges[label] = (e0, low, high, e0 + removed @ lows,
                            e0 + removed @ highs)


# ---------------- output ----------------
def f(value, digits=3):
    return f"{round(float(value), digits) + 0.0:.{digits}f}"


hartree = constants.physical_constants["Hartree energy in eV"][0]
print("ABO3 formation free energy:", f(g_host), "eV")
print("phase: g (eV); max(a.x)-g without its own condition (eV)")
for k, n in enumerate(names):
    print(f"  {n}: {f(g[k])}; {f(excess[k])};",
          "bounds" if k in bounding else "redundant")
print("lowest decomposition energy:", f(g_dec), "eV")
print("  products:", " + ".join(f"{f(w, 2)} {names[k]}" for k, w in reaction))
print("stability margin:", f(margin), "eV =", f(margin / hartree, 5), "hartree")
print("AB2O5 above ABO3 + BO2:", f(above_hull), "eV")
print("AO below its best decomposition:", f(dec_ao - g[ao]), "eV")
print("temperature:", f(temperature, 0), "K; kT:", f(kT, 5), "eV")
print("vertices: x_A, x_B, x_O (eV); log10(p/p0); phases")
for v, tight in zip(vertices, tight_sets):
    print(" ", ", ".join(f(t) for t in v) + ";", f(log10_pressure(v[2]), 2) + ";",
          " + ".join(names[k] for k in tight))
print("number of vertices:", len(vertices), "; linear programs:", lp_calls)
for i, element in enumerate("ABO"):
    print(f"range of x_{element}: {f(lows[i])} to {f(highs[i])} eV;",
          "simple lower bound", f(g_host / host[i]), "eV")
print("lowest x_O:", f(lows[2] / hartree, 5), "hartree")
rich = vertices[np.abs(vertices[:, 2]) < TOL]
print("x_A at x_O = 0:", f(rich[:, 0].min()), "to", f(rich[:, 0].max()), "eV")
print("highest x_O without oxygen cap:", f(max_xo_no_cap), "eV")
print("area in (x_A, x_O): polygon", f(area, 4), "eV^2; grid",
      f(grid_area, 4), "eV^2")
for label, (e0, low, high, box_low, box_high) in defect_ranges.items():
    print(f"{label}: energy at x = 0: {f(e0)} eV")
    print(f"  true range {f(low)} to {f(high)} eV")
    print(f"  independent intervals {f(box_low)} to {f(box_high)} eV")
print("random energy sets tested (fixed formulas):", n_ternary, "ternary,", n_quaternary, "quaternary")
print("all tests passed")
```

Printed output:

```
ABO3 formation free energy: -17.200 eV
phase: g (eV); max(a.x)-g without its own condition (eV)
  A: 0.000; -0.850; redundant
  B: 0.000; 0.300; bounds
  O2: 0.000; 0.700; bounds
  AO: -6.000; -0.300; redundant
  AO2: -6.500; 0.200; bounds
  BO: -5.300; 0.133; bounds
  B2O3: -15.500; 0.200; bounds
  BO2: -10.000; 0.500; bounds
  A2BO4: -23.500; 0.300; bounds
  AB2O5: -26.700; -0.500; redundant
  AB: -0.400; -0.450; redundant
lowest decomposition energy: -16.750 eV
  products: 0.50 BO2 + 0.50 A2BO4
stability margin: 0.450 eV = 0.01654 hartree
AB2O5 above ABO3 + BO2: 0.500 eV
AO below its best decomposition: 2.750 eV
temperature: 1200 K; kT: 0.10341 eV
vertices: x_A, x_B, x_O (eV); log10(p/p0); phases
  -7.200, -10.000, 0.000; 0.00; O2 + BO2
  -2.700, -1.000, -4.500; -37.80; B2O3 + BO2
  -2.100, -0.400, -4.900; -41.16; BO + B2O3
  -1.300, 0.000, -5.300; -44.52; B + BO
  -0.850, 0.000, -5.450; -45.78; B + A2BO4
  -6.100, -10.500, -0.200; -1.68; AO2 + A2BO4
  -6.500, -10.700, 0.000; 0.00; O2 + AO2
number of vertices: 7 ; linear programs: 14
range of x_A: -7.200 to -0.850 eV; simple lower bound -17.200 eV
range of x_B: -10.700 to 0.000 eV; simple lower bound -17.200 eV
range of x_O: -5.450 to 0.000 eV; simple lower bound -5.733 eV
lowest x_O: -0.20028 hartree
x_A at x_O = 0: -7.200 to -6.500 eV
highest x_O without oxygen cap: 0.700 eV
area in (x_A, x_O): polygon 4.5725 eV^2; grid 4.5721 eV^2
V_O: energy at x = 0: 7.000 eV
  true range 1.550 to 7.000 eV
  independent intervals 1.550 to 7.000 eV
V_A+V_O pair: energy at x = 0: 10.000 eV
  true range 2.800 to 3.700 eV
  independent intervals -2.650 to 9.150 eV
random energy sets tested (fixed formulas): 30 ternary, 10 quaternary
all tests passed
```
